# Why thin spots dominate tunnelling through a rough oxide: a program that tests the result

```python
"""Why thin spots dominate tunnelling through a rough oxide.

Result under test: for Gaussian thickness d (mean d0, standard deviation sigma)
and transmission proportional to exp(-2 kappa d), with s = 2 kappa sigma,
  mean transmission / transmission at d0 = exp(s^2/2),
  most-transmitting thickness d* = d0 - 2 kappa sigma^2,
  half the current crosses the thinnest area fraction Phi(-s).
kappa: decay constant of the wave function in the oxide; Phi: normal CDF.
The definition side uses the full rectangular-barrier transmission, at normal
incidence unless all angles are named.
Lengths are in nm and energies in eV unless a name says otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid, trapezoid
from scipy.optimize import brentq
from scipy.special import digamma
from scipy.stats import norm, gamma as gamma_dist

# Rough typical inputs for an Al / aluminium oxide / Al junction
barrier = 2.0
mass_ratio = 0.4
d0 = 1.6
sigma = 0.2
lattice_al = 0.405
eps_optical = 3.0
temperature = 300.0
bias = 0.010
patch_width = 5.0
n_patches = 400
layer_step = 0.25

hbar2_2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
kappa = np.sqrt(mass_ratio * barrier / hbar2_2m)
k_fermi = (3 * np.pi**2 * 12 / lattice_al**3) ** (1 / 3)
e_fermi = hbar2_2m * k_fermi**2
s = 2 * kappa * sigma


def transmission(d, k_par=0.0):
    """Rectangular barrier at the Fermi energy, parallel wave number k_par."""
    v_metal = np.sqrt(k_fermi**2 - k_par**2)
    decay = np.sqrt(kappa**2 + k_par**2)
    v_oxide = decay / mass_ratio
    mismatch = (v_metal**2 + v_oxide**2) / (2 * v_metal * v_oxide)
    return 1 / (1 + (mismatch * np.sinh(decay * d)) ** 2)


def matched_transmission(d):
    """Solve continuity of psi and psi'/mass at both interfaces."""
    q, e = kappa / mass_ratio, np.exp(-kappa * d)
    ik = 1j * k_fermi
    matrix = np.array([[-1, 1, e, 0], [ik, -q, q * e, 0],
                       [0, e, 1, -1], [0, -q * e, q, -ik]], dtype=complex)
    return abs(np.linalg.solve(matrix, np.array([1, ik, 0, 0]))[3]) ** 2


for d_test in (0.1, 0.5, 1.2, 1.6):
    assert abs(matched_transmission(d_test) / transmission(d_test) - 1) < 1e-8
slope = -np.log(matched_transmission(1.7) / matched_transmission(1.5)) / 0.2
assert abs(slope / (2 * kappa) - 1) < 1e-4

grid = np.linspace(0, 2 * d0, 3201)
trans = transmission(grid)


def log_gauss(width):
    return -(grid - d0) ** 2 / (2 * width**2)


def mean_over_area(values, width):
    weight = np.exp(log_gauss(width))
    return trapezoid(weight * values, grid) / trapezoid(weight, grid)


def peak(log_integrand):
    """Position of the maximum, refined by a parabola through three points."""
    i = int(np.argmax(log_integrand))
    if i in (0, len(grid) - 1):
        return grid[i]
    a, b, c = log_integrand[i - 1:i + 2]
    return grid[i] + 0.5 * (grid[1] - grid[0]) * (a - c) / (a - 2 * b + c)


def analyse(width):
    """Numerical averages and current shares from the definition."""
    density = np.exp(log_gauss(width))
    area = cumulative_trapezoid(density, grid, initial=0)
    current = cumulative_trapezoid(density * trans, grid, initial=0)
    area, current = area / area[-1], current / current[-1]
    mean_t = mean_over_area(trans, width)
    d_mean = mean_over_area(trans * grid, width) / mean_t
    d_square = mean_over_area(trans * (grid - d_mean) ** 2, width) / mean_t
    d_half = np.interp(0.5, current, grid)
    return {"enhance": mean_t / transmission(d0),
            "peak": peak(log_gauss(width) + np.log(trans)),
            "spread": np.sqrt(d_square),
            "thin_share": np.interp(d0, grid, current),
            "half_area": np.interp(d_half, grid, area),
            "apparent": brentq(lambda d: transmission(d) - mean_t, 0.1, 3)}


for width in (0.03, 0.1, sigma):
    r, sw = analyse(width), 2 * kappa * width
    assert abs(r["enhance"] / np.exp(sw**2 / 2) - 1) < 1e-3
    assert abs(r["peak"] - (d0 - 2 * kappa * width**2)) < 1e-4
    assert abs(r["spread"] / width - 1) < 1e-3
    assert abs(r["thin_share"] - norm.cdf(sw)) < 1e-3
    assert abs(r["half_area"] - norm.cdf(-sw)) < 1e-3
    assert abs(r["apparent"] - (d0 - kappa * width**2)) < 1e-4
main, smooth = analyse(sigma), analyse(0.03)
d_star = main["peak"]

# Competition at the peak: transmission gained, area density lost
gain = transmission(d_star) / transmission(d0)
loss = norm.pdf(d_star, d0, sigma) / norm.pdf(d0, d0, sigma)
assert abs(gain * loss / main["enhance"] - 1) < 1e-3

# Too rough a film: the formula gives a negative thickness
sigma_rough = 0.5
sigma_limit = np.sqrt(d0 / (2 * kappa))
peak_rough = peak(log_gauss(sigma_rough) + np.log(trans))
formula_rough = d0 - 2 * kappa * sigma_rough**2
assert formula_rough < 0 < peak_rough < 0.2

# Finite number of patches: spread from moments, shares from sampling
mean_t = mean_over_area(trans, sigma)
second = mean_over_area(trans**2, sigma)
rel_spread = np.sqrt((second / mean_t**2 - 1) / n_patches)
assert abs(rel_spread / np.sqrt((np.exp(s**2) - 1) / n_patches) - 1) < 0.01
rng = np.random.default_rng(7)
sample_d = np.maximum(rng.normal(d0, sigma, (10000, n_patches)), 0)
sample_t = transmission(sample_d)
sample_share = sample_t[sample_d < d_star].sum() / sample_t.sum()
assert abs(sample_t.mean() / mean_t - 1) < 0.02
assert abs(sample_share - 0.5) < 0.02
median_ratio = np.median(sample_t.mean(axis=1)) / mean_t


# Skewed distribution with the same mean and standard deviation
def gamma_case(width):
    shape, scale = (d0 / width) ** 2, width**2 / d0
    log_density = gamma_dist.logpdf(grid[1:], shape, scale=scale)
    density = np.exp(log_density)
    mean = trapezoid(density * trans[1:], grid[1:]) / trapezoid(density, grid[1:])
    log_all = np.concatenate(([-np.inf], log_density + np.log(trans[1:])))
    return mean / mean_over_area(trans, width), peak(log_all)


third_moment = 2 * 0.1**4 / d0
skew_law = -(2 * kappa) ** 3 * third_moment / 6
assert abs(np.log(gamma_case(0.1)[0]) / skew_law - 1) < 0.08
gamma_ratio, gamma_peak = gamma_case(sigma)


# All incidence angles: conductance per area
def conductance(n_nodes):
    x, w = np.polynomial.legendre.leggauss(n_nodes)
    k, wk = k_fermi * (x + 1) / 2, k_fermi * w / 2
    t = transmission(grid[:, None], k[None, :])
    per_nm2 = 2 * const.e**2 / const.h * (t @ (wk * k)) / (2 * np.pi)
    return per_nm2 * 1e6                                      # S/um^2


g_area = conductance(200)
g_flat = np.interp(d0, grid, g_area)
g_rough = mean_over_area(g_area, sigma)
mesh_shift = abs(mean_over_area(conductance(100), sigma) / g_rough - 1)
assert mesh_shift < 1e-3
peak_angles = peak(log_gauss(sigma) + np.log(g_area))
assert abs(peak_angles - (d0 - sigma**2 * (2 * kappa + 1 / peak_angles))) < 0.01

# Lateral beam width sqrt(d/kappa), from the spread of k_par in a thick film
k_line, thick = np.linspace(0, 5, 5001), 20.0
beam = k_line * np.exp(-2 * thick * (np.sqrt(kappa**2 + k_line**2) - kappa))
k_square = trapezoid(beam * k_line**2, k_line) / trapezoid(beam, k_line)
assert abs(k_square * thick / kappa - 1) < 0.03
beam_width = np.sqrt(d_star / kappa)

# Image force between two metal plates, with the semiclassical action.
# The prefactor is set to 1 with and without the image force, so the ratio of
# the two means overstates the gain in current that the wave equation gives.
coulomb = const.e / (4 * np.pi * const.epsilon_0 * eps_optical) * 1e9  # eV nm
x, w = np.polynomial.legendre.leggauss(300)
u = (x + 1) / 2
image_shape = (digamma(u) + digamma(1 - u) + 2 * np.euler_gamma) / 4
local = barrier + coulomb * image_shape[None, :] / grid[1:, None]
action = np.zeros_like(grid)
action[1:] = 2 * grid[1:] * (
    np.sqrt(mass_ratio * np.maximum(local, 0) / hbar2_2m) @ (w / 2))
peak_image = peak(log_gauss(sigma) - action)
image_mean = mean_over_area(np.exp(-action), sigma)
image_enhance = image_mean / np.exp(-np.interp(d0, grid, action))
image_current = image_mean / mean_over_area(np.exp(-2 * kappa * grid), sigma)

# Thermal spread of electron energies about the Fermi level
kt = const.k * temperature / const.e
energy = np.linspace(-0.6, 0.6, 2401)
thermal_weight = 1 / (4 * kt * np.cosh(energy / (2 * kt)) ** 2)
decay_e = np.sqrt(mass_ratio * (barrier - energy) / hbar2_2m)
rough_e = np.array([mean_over_area(np.exp(-2 * q * grid), sigma)
                    for q in decay_e])
thermal_ratio = (trapezoid(thermal_weight * rough_e, energy)
                 / np.interp(0, energy, rough_e))
assert 1 < thermal_ratio < 1.05

# Thickness changing only in atomic steps
steps = np.arange(1, 14) * layer_step
step_weight = np.exp(-(steps - d0) ** 2 / (2 * sigma**2))
step_ratio = (step_weight @ transmission(steps)) / step_weight.sum() / mean_t
assert abs(step_ratio - 1) < 0.01


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("barrier height", barrier, "eV")
show("oxide mass / electron mass", mass_ratio)
show("mean thickness d0", d0, "nm")
show("thickness std sigma", sigma, "nm")
show("Al lattice parameter (rough)", lattice_al, "nm")
show("Al free-electron Fermi energy", e_fermi, "eV")
show("kappa", kappa, "1/nm")
show("2 kappa", 2 * kappa, "1/nm")
show("decay length 1/(2 kappa)", 1 / (2 * kappa), "nm")
show("s = 2 kappa sigma", s)
show("normal-incidence T at d0", transmission(d0))
show("mean T of rough film", mean_t)
show("enhancement, numerical", main["enhance"])
show("enhancement, exp(s^2/2)", np.exp(s**2 / 2))
show("peak d*, numerical", d_star, "nm")
show("peak d*, formula", d0 - 2 * kappa * sigma**2, "nm")
show("shift d0 - d*", d0 - d_star, "nm")
show("transmission gain at d*", gain)
show("area-density factor at d*", loss)
show("std of current distribution", main["spread"], "nm")
show("current share from d < d0", 100 * main["thin_share"], "%")
show("area carrying half the current (normal incidence)", 100 * main["half_area"], "%")
show("apparent uniform thickness", main["apparent"], "nm")
show("smooth film sigma", 0.03, "nm")
show("smooth film s", 2 * kappa * 0.03)
show("smooth film enhancement", smooth["enhance"])
show("smooth film half-current area", 100 * smooth["half_area"], "%")
show("sigma at which d* formula is 0", sigma_limit, "nm")
show("too-rough film sigma", sigma_rough, "nm")
show("too-rough film d*, formula", formula_rough, "nm")
show("too-rough film peak, numerical", peak_rough, "nm")
show("patches per junction", n_patches)
show("patch width", patch_width, "nm")
show("junction side", patch_width * np.sqrt(n_patches), "nm")
show("relative spread of junctions (normal incidence, assumed patches)", 100 * rel_spread, "%")
show("median junction / mean (normal incidence, assumed patches)", median_ratio, digits=3)
show("sampled share from d < d*", 100 * sample_share, "%", 3)
show("gamma / Gaussian mean T", gamma_ratio)
show("gamma-distribution peak", gamma_peak, "nm")
show("RA uniform film, all angles", 1e-3 / g_flat, "kohm um^2")
show("RA rough film, all angles", 1e-3 / g_rough, "kohm um^2")
show("RA shift, 100 to 200 k nodes", 100 * mesh_shift, "%", 2)
show("enhancement, all angles", g_rough / g_flat)
show("peak, all angles", peak_angles, "nm")
show("optical permittivity (rough)", eps_optical)
show("peak with image force", peak_image, "nm")
show("enhancement with image force", image_enhance)
show("mean exp(-action), with / without image force", image_current)
show("temperature", temperature, "K")
show("thermal current factor", thermal_ratio)
show("atomic thickness step (rough)", layer_step, "nm")
show("stepped (Gaussian weights) / continuous mean T", step_ratio, digits=5)
show("lateral beam width at d*", beam_width, "nm", 3)
show("bias", 1e3 * bias, "mV")
show("oxide field at d*", 10 * bias / d_star, "MV/cm", 3)
print("finished without a failed check")
```

It prints:

```
barrier height: 2 eV
oxide mass / electron mass: 0.4
mean thickness d0: 1.6 nm
thickness std sigma: 0.2 nm
Al lattice parameter (rough): 0.405 nm
Al free-electron Fermi energy: 11.65 eV
kappa: 4.582 1/nm
2 kappa: 9.165 1/nm
decay length 1/(2 kappa): 0.1091 nm
s = 2 kappa sigma: 1.833
normal-incidence T at d0: 1.44e-06
mean T of rough film: 7.724e-06
enhancement, numerical: 5.364
enhancement, exp(s^2/2): 5.364
peak d*, numerical: 1.233 nm
peak d*, formula: 1.233 nm
shift d0 - d*: 0.3666 nm
transmission gain at d*: 28.78
area-density factor at d*: 0.1864
std of current distribution: 0.2 nm
current share from d < d0: 96.66 %
area carrying half the current (normal incidence): 3.342 %
apparent uniform thickness: 1.417 nm
smooth film sigma: 0.03 nm
smooth film s: 0.2749
smooth film enhancement: 1.039
smooth film half-current area: 39.17 %
sigma at which d* formula is 0: 0.4178 nm
too-rough film sigma: 0.5 nm
too-rough film d*, formula: -0.6912 nm
too-rough film peak, numerical: 0.1407 nm
patches per junction: 400
patch width: 5 nm
junction side: 100 nm
relative spread of junctions (normal incidence, assumed patches): 26.29 %
median junction / mean (normal incidence, assumed patches): 0.955
sampled share from d < d*: 50 %
gamma / Gaussian mean T: 0.8032
gamma-distribution peak: 1.281 nm
RA uniform film, all angles: 35.01 kohm um^2
RA rough film, all angles: 4.709 kohm um^2
RA shift, 100 to 200 k nodes: 8e-13 %
enhancement, all angles: 7.434
peak, all angles: 1.196 nm
optical permittivity (rough): 3
peak with image force: 1.254 nm
enhancement with image force: 4.63
mean exp(-action), with / without image force: 14.09
temperature: 300 K
thermal current factor: 1.01
atomic thickness step (rough): 0.25 nm
stepped (Gaussian weights) / continuous mean T: 1
lateral beam width at d*: 0.519 nm
bias: 10 mV
oxide field at d*: 0.0811 MV/cm
finished without a failed check
```
